# Where does the domain contrast in magnetic second-harmonic generation come from, and when does it vanish?

I have a Bi-substituted iron garnet film on a (111) substrate. It is magnetised along its normal, with "up" and "down" domains. A beam at frequency $\omega$ hits it at normal incidence, and I detect light at $2\omega$ behind an analyser.

Suppose I split $\chi^{(2)}$ into a part $\chi^{(i)}$ that is even under reversal of the magnetic order and a part $\chi^{(c)}$ that is odd. How do I get from there to the intensity difference between the domains? Why should a film without dissipation show no difference, and does that depend on the polarisation?

---

## Answer

Let $r=|\chi^{(c)}/\chi^{(i)}|$ and let $\varphi$ be the phase of $\chi^{(c)}/\chi^{(i)}$. With linear polarisation, and an analyser that weights both parts equally, the asymmetry is

$$A=\frac{I_+-I_-}{I_++I_-}=\frac{2r\cos\varphi}{1+r^2}.$$

Without dissipation $\varphi=\pm\pi/2$, so $A=0$. With circular polarisation $\cos\varphi$ is replaced by $\sin\varphi$, and the contrast survives without dissipation. The derivation follows.

### Premises and conventions

1. The field is $\mathbf E(t)=\mathbf E\,e^{-i\omega t}+\text{c.c.}$, and the polarisation at the second harmonic is $\mathbf P\,e^{-2i\omega t}+\text{c.c.}$ with $P_i=\varepsilon_0\chi_{ijk}E_jE_k$. Repeated indices are summed.
2. The film is a model of independent, identical units with number density $\mathcal N$. Each has a nondegenerate ground state $g$ and couples to the light through its electric dipole $\boldsymbol\mu$.
3. The domains are labelled $s=\pm1$. They differ by reversal of all magnetic moments, and no static field is applied. With the time-reversal operator $\Theta$, the Hamiltonians obey $H_-=\Theta H_+\Theta^{-1}$.
4. Apart from its magnetic order, the film has point group $3m$, with the threefold axis $z$ along the normal and a mirror $y\to-y$. All moments lie along $z$, and these operations map each magnetic sublattice onto itself.
5. The linear optical response is the same in both domains and does not rotate the polarisation. The pump is undepleted, and $\mathbf P$ is uniform in a domain. The intensity detected along $z$ is then proportional to $|\mathbf u\cdot\mathbf P|^2$ for an analyser along the real in-plane unit vector $\mathbf u$.

### Step 1: the second-order response

Expand the state as $\sum_n c_n e^{-i\omega_n t}|n\rangle$ and write $\omega_{ng}=\omega_n-\omega_g$. The perturbation $-\boldsymbol\mu\cdot\mathbf E(t)$, switched on adiabatically, gives to first order

$$c^{(1)}_m=\frac{\mu^k_{mg}E_k\,e^{i(\omega_{mg}-\omega)t}}{\hbar(\omega_{mg}-\omega)}+\frac{\mu^k_{mg}E^*_k\,e^{i(\omega_{mg}+\omega)t}}{\hbar(\omega_{mg}+\omega)} .$$

Inserting the first term again gives the part of second order that contains $E_jE_k$:

$$c^{(2)}_n=\sum_m\frac{\mu^j_{nm}\mu^k_{mg}E_jE_k\,e^{i(\omega_{ng}-2\omega)t}}{\hbar^2(\omega_{ng}-2\omega)(\omega_{mg}-\omega)} .$$

The dipole expectation value at $e^{-2i\omega t}$ has three contributions: second order in the ket, first order in both bra and ket, and second order in the bra. Their sum is

$$\chi_{ijk}=\frac{\mathcal N}{\varepsilon_0\hbar^2}\sum_{mn}\left[\frac{\mu^i_{gn}\mu^j_{nm}\mu^k_{mg}}{(\omega_{ng}-2\omega)(\omega_{mg}-\omega)}+\frac{\mu^j_{gn}\mu^i_{nm}\mu^k_{mg}}{(\omega_{ng}+\omega)(\omega_{mg}-\omega)}+\frac{\mu^j_{gn}\mu^k_{nm}\mu^i_{mg}}{(\omega_{ng}+\omega)(\omega_{mg}+2\omega)}\right],$$

averaged over the exchange of $j$ and $k$, since $E_jE_k$ is symmetric. Collect terms with equal denominators and write

$$\chi_{ijk}=\sum_t N^{ijk}_t\,D_t(\omega).$$

Here $N_t$ contains the products of three dipole elements and the real prefactor, and $D_t$ contains the energy denominators.

### Step 2: reversing the magnetic order

If $|n\rangle$ is an eigenstate of $H_+$, then $\Theta|n\rangle$ is an eigenstate of $H_-$ with the same energy. The denominators $D_t$ are therefore equal in the two domains.

The operator $\Theta$ is antiunitary, so $\langle\Theta a|\Theta b\rangle=\langle a|b\rangle^*$. The electric dipole is even under time reversal, $\Theta\boldsymbol\mu\Theta^{-1}=\boldsymbol\mu$. Hence

$$\langle\Theta a|\boldsymbol\mu|\Theta b\rangle=\langle\Theta a|\Theta\boldsymbol\mu b\rangle=\langle a|\boldsymbol\mu|b\rangle^* .$$

Every numerator is conjugated: $N_t(-)=N_t(+)^*$. Now define

$$\chi^{(i)}=\tfrac12\left[\chi(+)+\chi(-)\right],\qquad \chi^{(c)}=\tfrac12\left[\chi(+)-\chi(-)\right],$$

so that $\chi(s)=\chi^{(i)}+s\,\chi^{(c)}$. This gives

$$\chi^{(i)}=\sum_t \mathrm{Re}(N_t)\,D_t,\qquad \chi^{(c)}=i\sum_t \mathrm{Im}(N_t)\,D_t .$$

**Without dissipation** and away from resonances, all $D_t$ are real. In Cartesian axes $\chi^{(i)}$ is then real and $\chi^{(c)}$ is imaginary. Nonzero components of the two differ in phase by $\pi/2$, up to sign.

**With dissipation** I take finite linewidths, equal in the two domains. They make the $D_t$ complex and leave the numerators as they were, so the two sums above still hold.

### Step 3: which components the film allows

Use $E_\pm=E_x\pm iE_y$ and $P_\pm=P_x\pm iP_y$. A rotation by $2\pi/3$ about $z$ multiplies $P_+$ by $e^{2\pi i/3}$. It multiplies $E_+^2$, $E_+E_-$ and $E_-^2$ by $e^{4\pi i/3}$, $1$ and $e^{2\pi i/3}$. The rotation leaves each domain unchanged, so $P_+$ can contain $E_-^2$ and neither of the other two products. The same argument for $P_-$ leaves $E_+^2$. In the $+$ domain

$$P_+=\varepsilon_0\kappa E_-^2,\qquad P_-=\varepsilon_0\kappa' E_+^2 .$$

The mirror $y\to-y$ exchanges the subscripts $+$ and $-$ of the fields. Magnetisation is an axial vector, so its component in the mirror plane changes sign, and the mirror turns the $+$ domain into the $-$ domain. The $-$ domain therefore has $\kappa$ and $\kappa'$ exchanged. With $d=(\kappa+\kappa')/2$ and $c=i(\kappa-\kappa')/2$, both domains are covered by

$$P_+=\varepsilon_0(d-isc)E_-^2,\qquad P_-=\varepsilon_0(d+isc)E_+^2 .$$

In Cartesian components this reads

$$\begin{aligned}P_x/\varepsilon_0&=d\,(E_x^2-E_y^2)-2sc\,E_xE_y,\\ P_y/\varepsilon_0&=-2d\,E_xE_y-sc\,(E_x^2-E_y^2).\end{aligned}$$

So $d=\chi^{(i)}_{xxx}$ is the in-plane even coefficient and $c=\chi^{(c)}_{yyy}$ is the odd one. From here on $r=|c/d|$ and $\varphi=\arg(c/d)$, with $c$ and $d$ nonzero.

### Step 4: interference for linear polarisation

Let the pump be polarised at angle $\theta$ from $x$, with amplitude $E_0$, and let the analyser stand at angle $\beta$ from $x$. Put $\psi=2\theta+\beta$. The angle-sum formulas give

$$\mathbf u\cdot\mathbf P=\varepsilon_0E_0^2\,(d\cos\psi-sc\sin\psi).$$

At $\psi=-\pi/4$ both parts have equal weight, and

$$I_\pm\propto|d\pm c|^2|E_0|^4=|d|^2|E_0|^4\left(1+r^2\pm2r\cos\varphi\right).$$

The difference of the brackets is $4r\cos\varphi$ and their sum is $2(1+r^2)$, so

$$\boxed{A=\frac{2r\cos\varphi}{1+r^2}}$$

For general $\psi$ the same algebra gives

$$A(\psi)=-\frac{2r\sin\psi\cos\psi\cos\varphi}{\cos^2\psi+r^2\sin^2\psi}.$$

Two consequences follow.

- **The analyser is needed.** Without it, the signal is $|P_x|^2+|P_y|^2=\varepsilon_0^2|E_0|^4(|d|^2+|c|^2)$. The cross terms cancel and the domains look alike.
- **The analyser can balance the two parts.** With $q=r|\tan\psi|$ one has $|A(\psi)|=2q|\cos\varphi|/(1+q^2)$. Since $(1-q)^2\ge0$, this is at most $|\cos\varphi|$, a value reached at $|\tan\psi|=1/r$. The summed signal $I_++I_-$ there is $4r^2/(1+r^2)^2$ times that at $\psi=-\pi/4$.

### Step 5: what dissipation has to do

Without dissipation Step 2 gives $\varphi=\pm\pi/2$, so $A(\psi)=0$ at every analyser angle.

To see what a linewidth changes, apply the mirror to the numerators. It maps the $+$ domain to the $-$ domain, keeps $\mu^x$ and reverses $\mu^y$. Hence $N^{xxx}_t(-)=N^{xxx}_t(+)$ and $N^{yyy}_t(-)=-N^{yyy}_t(+)$. Together with $N_t(-)=N_t(+)^*$, this makes $N^{xxx}_t$ real and $N^{yyy}_t$ imaginary.

Now take a model in which two levels, with energies $\mathcal E_1$ and $\mathcal E_2$, are near resonance with $2\hbar\omega$. Keep their resonant terms alone, with real one-photon denominators absorbed in the weights. Up to a common real factor,

$$d=a_1D_1+a_2D_2,\qquad c=i\,(b_1D_1+b_2D_2),\qquad D_n=\frac1{\mathcal E_n-2\hbar\omega-i\Gamma},$$

with real weights $a_n$, $b_n$ and a common linewidth parameter $\Gamma$. In the product $d^*c$ the terms $a_nb_n|D_n|^2$ are real before the factor $i$, so they drop out of the real part:

$$\mathrm{Re}(d^*c)=-(a_1b_2-a_2b_1)\,\mathrm{Im}(D_1^*D_2).$$

The denominator of $D_1^*D_2$ has imaginary part $\Gamma(\mathcal E_2-\mathcal E_1)$, hence $\mathrm{Im}(D_1^*D_2)=-\Gamma(\mathcal E_2-\mathcal E_1)|D_1|^2|D_2|^2$ and

$$\mathrm{Re}(d^*c)=(a_1b_2-a_2b_1)\,\Gamma\,(\mathcal E_2-\mathcal E_1)\,|D_1|^2|D_2|^2 .$$

Since $r\cos\varphi=\mathrm{Re}(d^*c)/|d|^2$, the boxed asymmetry is

$$A=\frac{2\,\mathrm{Re}(d^*c)}{|d|^2+|c|^2}.$$

In this model contrast requires $\Gamma\neq0$, and that is not sufficient. The two levels must also differ in energy and in their ratio of odd to even weight. A single resonance gives $d$ and $c$ the same complex factor $D$, which leaves them $\pi/2$ out of phase.

### Step 6: circular polarisation

Let $\mathbf E=E_0(1,i)/\sqrt2$. Then $E_+=0$ and $E_-^2=2E_0^2$, so $P_-=0$. Without an analyser,

$$I_s\propto|d-isc|^2|E_0|^4=|d|^2|E_0|^4\left(1+r^2+2sr\sin\varphi\right),$$

$$A_{\rm circ}=\frac{2r\sin\varphi}{1+r^2}.$$

For $\varphi=\pm\pi/2$ this has magnitude $2r/(1+r^2)$. The vanishing contrast of the dissipation-free film thus belongs to linear polarisation. The two measurements also complement each other: $A^2+A_{\rm circ}^2=4r^2/(1+r^2)^2$, and for $A\neq0$, $\tan\varphi=A_{\rm circ}/A$.

### Numerical illustration

Take the two-level model for the garnet film, with a pump photon energy of 1.5 eV, that is, a vacuum wavelength of 827 nm. All parameters in this table are assumed model values.

| Quantity | Level 1 | Level 2 |
|---|---|---|
| Energy $\mathcal E_n$ (eV) | 2.8 | 3.3 |
| Even weight $a_n$ | 1 | 0.5 |
| Odd weight $b_n$ | 0.2 | 0.4 |
| Linewidth parameter $\Gamma$ (eV) | 0.15 | 0.15 |

With $D_n$ in eV⁻¹, the sums of Step 5 give $|d|=$ 3.59 and $|c|=$ 1.10 in the same relative units. Therefore

$$r=0.306,\qquad \varphi=35.8^\circ .$$

Set the pump along $x$ and the analyser at $\beta=-\pi/4$. The boxed formula gives

$$A=\frac{2r\cos\varphi}{1+r^2}=0.454,$$

so the $+$ domain is brighter than the $-$ domain by a factor $I_+/I_-=$ 2.66.

Turning the analyser to $\beta=-\arctan(1/r)=$ −73.0° raises the asymmetry to $\cos\varphi=$ 0.811. The summed signal falls to 0.314 of its value at $-\pi/4$.

With the circular pump of Step 6 the same film gives $A_{\rm circ}=$ 0.328. If $\Gamma$ is set to zero and all else is kept, $A$ vanishes, while $A_{\rm circ}$ becomes −0.198.